# Why whole-period exposures remove rolling-shutter bands under flickering light

Suppose that an exposure calculation for a video camera ends at 15 ms, and that the scene is lit by lamps on a 50 Hz grid. One can keep the 15 ms, or move to 10 ms or 20 ms and correct the brightness by gain or aperture. If longer exposure simply averaged the flicker better, 15 ms would be safer than 10 ms. In the model below, 15 ms leaves bands of about 6% contrast and 10 ms leaves none. What matters is whether the exposure contains a whole number of flicker periods.

## What differs from row to row

In a rolling shutter the rows of the sensor are exposed one after another. Row $n$ starts at $t_n=n\,t_{\rm row}$, and every row is exposed for the same time $t_e$. Let $R(t)$ be the rate at which a pixel collects photoelectrons. If charge adds up linearly, a pixel whose exposure starts at $t_0$ collects

$$S(t_0)=\int_{t_0}^{t_0+t_e}R(t)\,dt .$$

Take a static, uniformly lit scene, so that $R(t)$ is the same function for all pixels. The rows then differ in one respect, their start time. Under steady light this makes no difference. Under flickering light, each row catches a different part of the cycle, and the image shows the flicker as horizontal bands.

Let $T$ be the smallest period of the light. Rows whose start times differ by $T$ see the same light history, so the pattern repeats after $T/t_{\rm row}$ rows. For $T=10$ ms and $t_{\rm row}=15$ µs this is 667 rows.

The value $T=10$ ms on a 50 Hz grid needs a reason. The current has a period of 20 ms, but a lamp that responds equally to both directions of current gives two equal light pulses in that time. The light then repeats every 10 ms.

## The balance that removes the bands

Move the start of the exposure slightly later, keeping its length fixed. The window gains light at its end and loses light at its beginning. Differentiating the integral with respect to its two limits, for continuous $R$, gives

$$\frac{dS}{dt_0}=R(t_0+t_e)-R(t_0).$$

There are no bands for any start time if this difference is zero for every $t_0$, and that means that $t_e$ is a period of $R$.

The periods of $R$ are the whole multiples of $T$. To see this, write a supposed period as $t_e=NT+r$, with $N$ a whole number and $0\le r<T$. Then

$$R(t)=R(t+NT+r)=R(t+r),$$

where the first equality uses the period $t_e$ and the second removes $N$ periods $T$. So $r$ would also be a period. It is smaller than $T$, the smallest positive period, and must therefore be zero. The bands vanish for all start times if and only if

$$t_e=NT,\qquad N=1,2,3,\ldots$$

The same split shows where the bands come from at other exposures. Let $E_T$ be the charge collected in one full period. It does not depend on where the period begins, because whatever is cut off at one end returns at the other. Hence

$$S(t_0)=N E_T+\int_{t_0+NT}^{t_0+NT+r}R(t)\,dt
=N E_T+\int_{t_0}^{t_0+r}R(t)\,dt ,$$

where the last step shifts the integration variable by $NT$. The whole periods give every row the same charge. All the banding comes from the remainder $r$, which may fall on a bright or a dark part of the cycle. If $r=0$, nothing is left that could distinguish the rows. This second argument also covers lamps that switch abruptly, for which $R$ has jumps.

## The size of the bands for a sinusoidal lamp

To find how strong the bands are between the zeros, take

$$R(t)=R_0\left[1+m\cos\!\left(\frac{2\pi t}{T}+\varphi\right)\right],\qquad 0<m\le 1 .$$

Here $R_0$ is the mean rate, $m$ the flicker depth and $\varphi$ a phase. Integration gives

$$S=R_0t_e+\frac{mR_0T}{2\pi}\left[\sin A-\sin B\right],$$

with

$$A=\frac{2\pi(t_0+t_e)}{T}+\varphi,\qquad B=\frac{2\pi t_0}{T}+\varphi .$$

The identity $\sin A-\sin B=2\sin\frac{A-B}{2}\cos\frac{A+B}{2}$ separates the exposure length from the phase. Half the difference of the angles is $\pi t_e/T$, and half their sum is

$$\psi=\frac{2\pi(t_0+t_e/2)}{T}+\varphi ,$$

the phase of the light at the middle of the exposure. With $x=t_e/T$,

$$S=R_0t_e+\frac{mR_0T}{\pi}\sin(\pi x)\cos\psi .$$

Now take out the factor $R_0t_e=R_0Tx$:

$$S=R_0t_e\left[1+m\,\mathrm{sinc}(x)\cos\psi\right],\qquad
\mathrm{sinc}(x)=\frac{\sin\pi x}{\pi x}.$$

As the start time runs through a full cycle, $\cos\psi$ runs from $-1$ to $1$. The largest and smallest signals are therefore $S_{\max,\min}=R_0t_e(1\pm m|\mathrm{sinc}(x)|)$. Define the band contrast as their difference divided by their sum. The difference is $2R_0t_em|\mathrm{sinc}(x)|$ and the sum is $2R_0t_e$, so

$$C=\frac{S_{\max}-S_{\min}}{S_{\max}+S_{\min}}=m\left|\frac{\sin(\pi t_e/T)}{\pi t_e/T}\right| .$$

This assumes that the rows sample the whole cycle finely: the readout must last at least $T$, and $t_{\rm row}$ must be far below $T$.

The two parts of the fraction have separate meanings. The swing in electrons,

$$S_{\max}-S_{\min}=\frac{2mR_0T}{\pi}\left|\sin\pi x\right| ,$$

comes from the remainder and repeats each time $t_e$ grows by $T$. The denominator $\pi x$ comes from the mean signal, which grows steadily. Longer exposure dilutes the bands through the denominator; the zeros come from the sine.

## Numbers for a video sensor

Take 1080 rows with $t_{\rm row}=15$ µs. The readout lasts 16.2 ms, longer than the flicker period of 10 ms. Let $m=0.30$ and $R_0=3\times10^5$ electrons/s per pixel, both held fixed while the exposure changes. At 5 ms, $x=1/2$ and $\sin\pi x=1$, so the swing is

$$\frac{2\times0.30\times3\times10^5\times0.010}{\pi}=573\ \text{electrons}.$$

The mean is 1500 electrons, and $C=573/(2\times1500)=19.1\%$. The other entries follow in the same way.

| $t_e$ (ms) | mean (e) | swing (e) | $C$ (%) |
|---:|---:|---:|---:|
| 2 | 600 | 337 | 28.1 |
| 5 | 1500 | 573 | 19.1 |
| 10 | 3000 | 0 | 0 |
| 15 | 4500 | 573 | 6.4 |
| 20 | 6000 | 0 | 0 |

The exposures of 5 ms and 15 ms have the same swing, because both leave a remainder of 5 ms. The contrast at 15 ms is three times smaller because the mean is three times larger.

For very short exposures $\mathrm{sinc}(x)\to1$ and $C\to m$: each row takes a snapshot of the light, and the full flicker depth appears in the image. There is no zero below $x=1$. If a scene is too bright for 10 ms, shortening the exposure brings the bands back, whereas a smaller aperture or a grey filter lowers $R_0$ and leaves the zero in place.

Between the zeros the contrast has side lobes. With $u=\pi x$, the derivative of $\sin u/u$ vanishes when $u\cos u=\sin u$, or $\tan u=u$. The first solution beyond $x=1$, found numerically, is $x=1.430$, or 14.3 ms. There $C=6.5\%$. The exposure of 15 ms thus lies close to the worst choice between 10 ms and 20 ms.

The sign of $\mathrm{sinc}(x)$ changes at each zero. The signed quantity $m\,\mathrm{sinc}(x)$ is $+1.57\%$ at $0.95\,T$ and $-1.42\%$ at $1.05\,T$. Just below one period, the brightest rows are those whose exposure is centred on a crest of the light. Just above it, they are centred on a trough: the window then holds one full period plus a little extra, and the extra lies half a period from the centre, on the crests. The two magnitudes differ because the same $|\sin\pi x|$ is divided by a different $x$.

## Other waveforms and the true period

A general periodic lamp can be written as a sum of harmonics,

$$R(t)=R_0\left[1+\sum_{k\ge1}m_k\cos\!\left(\frac{2\pi kt}{T}+\varphi_k\right)\right].$$

Integration is linear, and harmonic $k$ is a sinusoid of period $T/k$. The earlier calculation therefore applies to each term with $x$ replaced by $kx$, so its relative amplitude in the row signal is $m_k|\mathrm{sinc}(kx)|$. At $x=N$ every $kx$ is a whole number, and all harmonics vanish together.

At half a period the outcome is different. For even $k$, $kx=k/2$ is a whole number and the harmonic vanishes, but the fundamental keeps the factor $\mathrm{sinc}(1/2)=2/\pi$. As an example, take a pulsed lamp with $R\propto\exp(\cos a+\tfrac12\sin2a)$, where $a=2\pi t/T$. A discrete Fourier transform of this waveform gives $m_1=0.916$ and $m_2=0.527$. After an exposure of $T/2$, the row signal has a first harmonic of $0.916\times2/\pi=0.583$ and no second harmonic.

This matters when the two half-cycles of a mains lamp are not equal, for instance because the lamp conducts better in one direction. The light then repeats after 20 ms, not 10 ms. Suppose that a component of depth 0.02 at 50 Hz is added to the 100 Hz flicker. An exposure of 10 ms removes the strong 100 Hz part, but it is half a period of the weak part and leaves

$$C=0.02\times\frac{2}{\pi}=1.3\%.$$

This is the contrast over a full 20 ms of start times. The readout of 16.2 ms covers only part of that cycle, so a single frame can show slightly less. An exposure of 20 ms removes both parts.

A camera set for one grid and used on another fails for the same reason. On a 60 Hz grid a lamp with equal half-cycles has $T=8.33$ ms, so 10 ms is 1.2 periods. With $m=0.30$ the contrast is $0.30\,|\sin(1.2\pi)|/(1.2\pi)=4.7\%$.

## How accurately the exposure must be set

Near a zero, put $x=N+\epsilon$ with $|\epsilon|\ll1$. Then $|\sin\pi x|=|\sin\pi\epsilon|\approx\pi|\epsilon|$, and

$$C\approx\frac{m|\epsilon|}{x}.$$

If the exposure is wrong by $\delta$, then $\epsilon=\delta/T$ and $x=t_e/T$, which gives

$$C\approx\frac{m|\delta|}{t_e}.$$

Suppose that the sensor sets the exposure in whole row times. The nearest choice to 10 ms is here 667 rows, or 10.005 ms. The error of 5 µs leaves $C=0.30\times0.005/10.005=0.015\%$. A mismatch of 1 µs between the opening and closing edges of the shutter leaves 0.003%.

If instead the lamp frequency shifts from $f=1/T$ to $f+\delta f$ while $t_e=N/f$ stays fixed, then $x=N(1+\delta f/f)$ and $\epsilon=N\,\delta f/f$. The factor $N$ cancels to first order:

$$C\approx m\left|\frac{\delta f}{f}\right| .$$

Using two periods instead of one does not reduce this error. The phase slip doubles, and so does the mean signal. A mains drift of 0.05 Hz in 50 Hz shifts the light frequency by the same fraction, 0.001, and leaves 0.030% at both 10 ms and 20 ms. An upward drift together with the slightly long exposure of 667 rows gives 0.045%.

## The model beside a real sensor

The row count, row time, electron rate and an assumed full well of $10^4$ electrons are rough values for a small-pixel video sensor. The flicker depth is the least certain input: it can be near zero for a lamp with a well-smoothed supply and near one for a lamp that switches fully off. For a sinusoid, $C$ scales in proportion to it. Real lamps also break the assumption of a pure sinusoid. A second harmonic of depth 0.06, with one of its crests on the main crest, lowers the contrast at 2 ms from 28.1% to 26.8%. It raises the brightest and darkest rows equally, so the swing stays the same while the sum grows. These values come from integrating the light numerically over each row's exposure.

Pixels are also not perfectly linear. Suppose that the conversion falls as charge $Q$ builds up, so that $dQ/dt=R(t)\,g(Q)$ with $g>0$. Separating the variables, for a pixel that starts empty, gives

$$\int_0^Q\frac{dQ'}{g(Q')}=\int_{t_0}^{t_0+t_e}R(t)\,dt=S(t_0).$$

The final charge depends on the start time through $S$ alone. If $S$ is the same for all rows, so is $Q$, and the zero survives. Away from the zero the effect is small here: with $g$ falling linearly by 10% up to full well, stepwise integration of the charging equation lowers the contrast at 5 ms from 19.10% to 18.96%.

Dark current adds the same mean charge to every row and slightly dilutes the bands in the raw signal; subtracting the dark level undoes this. A rough 20 electrons/s at 25 °C, doubling every 7 K, becomes 640 electrons/s at 60 °C. That changes the contrast at 5 ms from 19.10% to 19.06%.

Shot noise sets a scale for the residual bands. With 3000 electrons the relative noise of one pixel is $1/\sqrt{3000}=1.8\%$. Averaged over a row of 1920 pixels it is 0.042%. The band left by drift and rounding is of similar size: its amplitude is 0.045%, or 0.032% as a standard deviation over a full cycle. Such a band is hidden in single pixels, but averaging over many neighbouring rows could still reveal it, since the noise falls while a band hundreds of rows wide hardly changes.

For the exposure of 15 ms, the decision now depends on light and motion. Moving to 10 ms reduces the mean signal from 4500 to 3000 electrons and shortens motion blur. Moving to 20 ms raises it to 6000 electrons, still below the assumed full well, and lengthens the blur. Both remove the bands provided that the light really repeats every 10 ms. If the half-cycles may be unequal, 20 ms is the safer of the two, provided that the frame rate allows it. The exposure of a row cannot last longer than the interval between frames, which at 60 frames per second is only 16.7 ms.
